# Valley-Mixing Holonomy and Apex Density of States of a Pentagonal Graphene Cone: test program

```python
"""
Result under test: one pentagon in graphene gives a cone of total angle 5*pi/3.
Its valley-exchanging holonomy is a flux +1/4 or -1/4, the angular numbers are
nu = (6/5)(l - s/4), and for a generic apex the local density of states (LDOS)
near the apex scales as |E|^(3/5) r^(-2/5).
Symbols: t hopping, a bond length, v = 3 t a/2 Dirac velocity (hbar included),
k = |E|/v, s = +-1 eigenvalue of the valley matrix tau_x, l integer,
beta = admixture of the more singular radial solution, m = lattice angular
momentum about the apex. Lattice tests use t = a = 1.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import least_squares
from scipy.special import jv, jvp, gamma

# ---------- Bloch functions: Dirac Hamiltonian and 60-degree rotation ----------
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
one = np.eye(2)
K = np.array([4 * np.pi / (3 * np.sqrt(3)), 0.0])
bonds = np.array([[np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5], [0, 1.0]])


def hop_sum(wavevector):
    return -np.sum(np.exp(1j * bonds @ wavevector))


q = np.array([0.7e-4, -1.1e-4])
h1, h2 = hop_sum(K + q), hop_sum(-K + q)
H_lat = np.zeros((4, 4), complex)
H_lat[0, 1], H_lat[1, 0] = h1, np.conj(h1)
H_lat[2, 3], H_lat[3, 2] = -np.conj(h2), -h2
H_dirac = np.kron(one, 1.5 * (q[0] * sx + q[1] * sy))
assert np.max(abs(H_lat - H_dirac)) < 1e-3 * np.linalg.norm(q)


def bloch_basis(pos, on_A):
    wave = np.exp(1j * pos @ K)
    return np.column_stack([wave * on_A, wave * ~on_A,
                            wave.conj() * ~on_A, -wave.conj() * on_A])


cells = np.array([[np.sqrt(3) * (i + j / 2), 1.5 * j]
                  for i in range(-3, 4) for j in range(-3, 4)])
pos = np.vstack([cells + [0, 1], cells + [0, -1]])
on_A = np.arange(len(pos)) < len(cells)
c6, s6 = np.cos(np.pi / 3), np.sin(np.pi / 3)
rotation = np.array([[c6, -s6], [s6, c6]])
basis = bloch_basis(pos, on_A)
rotated = bloch_basis(pos @ rotation, ~on_A)
M = np.linalg.lstsq(basis, rotated, rcond=None)[0]
assert np.max(abs(basis @ M - rotated)) < 1e-10


def spin_turn(angle):
    return np.kron(one, np.diag(np.exp(1j * angle * np.array([0.5, -0.5]))))


W = M @ spin_turn(np.pi / 3)
assert np.max(abs(W + 1j * np.kron(sx, one))) < 1e-10
assert np.max(abs(W @ H_dirac - H_dirac @ W)) < 1e-12
holonomy = spin_turn(5 * np.pi / 3) @ np.linalg.inv(M)
phases = np.angle(np.linalg.eigvals(holonomy))
nu_found = np.unique(np.round([abs(3 / (5 * np.pi) * (p + 2 * np.pi * l))
                               for p in phases for l in range(-3, 4)], 8))
nu_formula = np.array([1.2 * (l - s / 4) for l in range(-140, 141)
                       for s in (-1, 1)])
assert np.allclose(nu_found[:4],
                   np.unique(np.round(abs(nu_formula), 8))[:4])

# ---------- radial solutions, apex condition and normalization ----------
cos_pi5 = np.cos(np.pi / 5)
x = np.linspace(0.2, 9, 40)
b = 0.37
f = jv(-0.2, x) + b * jv(0.2, x)
g = 1j * (jv(0.8, x) - b * jv(-0.8, x))
df = jvp(-0.2, x) + b * jvp(0.2, x)
dg = 1j * (jvp(0.8, x) - b * jvp(-0.8, x))
assert np.max(abs(f + 1j * (dg + 0.8 * g / x))) < 1e-10
assert np.max(abs(g + 1j * (df + 0.2 * f / x))) < 1e-10
xf = 3000.0
far = ((jv(-0.2, xf) + b * jv(0.2, xf))**2
       + (jv(0.8, xf) - b * jv(-0.8, xf))**2) * np.pi * xf / 2
assert abs(far / (1 + 2 * b * cos_pi5 + b * b) - 1) < 5e-3


def beta_from_ratio(y):
    return (jv(0.8, y) - jv(-0.2, y)) / (jv(0.2, y) + jv(-0.8, y))


beta_slope = np.log10(beta_from_ratio(1e-5) / beta_from_ratio(1e-6))
assert abs(beta_slope - 0.6) < 0.01


def cone_ratio(y, beta=0.0):
    """LDOS divided by flat-graphene LDOS at kr = y."""
    orders = abs(nu_formula)
    other = orders[orders > 0.5]
    total = np.sum(jv(other - 0.5, y)**2 + jv(other + 0.5, y)**2)
    low = ((jv(-0.2, y) + beta * jv(0.2, y))**2
           + (jv(0.8, y) - beta * jv(-0.8, y))**2)
    return 0.3 * (total + 2 * low / (1 + 2 * beta * cos_pi5 + beta**2))


def apex_law(y):
    return 0.6 * (y / 2)**(-0.4) / gamma(0.8)**2


far_ratio = cone_ratio(100.0)
assert abs(far_ratio - 1) < 0.03
assert abs(cone_ratio(1e-5) / apex_law(1e-5) - 1) < 1e-3

# ---------- tight-binding cone, one symmetry sector ----------
SCALE = 3.05
PROFILE_RINGS = 43


def cone_sector(n_fold, m, rings, apex_shift=0.0):
    """Ring j has 2j-1 sites per sector; even sites bond outward."""
    rows, cols, vals = [], [], []
    phase = np.exp(2j * np.pi * m / n_fold)
    for ring in range(1, rings + 1):
        start = (ring - 1)**2
        along = start + np.arange(2 * ring - 2)
        rows.append(along)
        cols.append(along + 1)
        vals.append(-np.ones(len(along), complex))
        rows.append(np.array([start + 2 * ring - 2]))
        cols.append(np.array([start]))
        vals.append(np.array([-phase]))
        if ring < rings:
            out = np.arange(ring)
            rows.append(start + 2 * out)
            cols.append(ring**2 + 2 * out + 1)
            vals.append(-np.ones(ring, complex))
    rows.append(np.array([0]))
    cols.append(np.array([0]))
    vals.append(np.array([apex_shift / 2 + 0j]))
    upper = sparse.coo_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(rings**2, rings**2)).tocsr()
    return (upper + upper.conj().T).tocsr()


def jackson(count):
    n = np.arange(count)
    w = np.pi / (count + 1)
    return ((count - n + 1) * np.cos(w * n)
            + np.sin(w * n) / np.tan(w)) / (count + 1)


def apex_moments(H, rings, energies=()):
    """Chebyshev moments of the apex state, stopped before edge reflection;
    also the energy-filtered apex state on the inner rings."""
    half, block = 2 * rings - 4, 80
    Hs = H / SCALE
    n = np.arange(half)
    weights = [jackson(half) * np.where(n == 0, 1, 2)
               * np.cos(n * np.arccos(e / SCALE)) for e in energies]
    inner = PROFILE_RINGS**2
    mu = np.empty(2 * half)
    for step in range(1, half):
        if (step - 1) % block == 0:
            d = min(rings, (step + block) // 2 + 4)**2
            Hd = Hs[:d, :d]
            if step == 1:
                old = np.zeros(d, complex)
                old[0] = 1
                new = Hd @ old
                mu[0], mu[1] = 1, new[0].real
                filtered = [w[0] * old[:inner] for w in weights]
            else:
                old = np.concatenate([old, np.zeros(d - len(old))])
                new = np.concatenate([new, np.zeros(d - len(new))])
        for w, vec in zip(weights, filtered):
            vec += w[step] * new[:inner]
        nxt = 2 * (Hd @ new) - old
        mu[2 * step] = 2 * np.vdot(new, new).real - mu[0]
        mu[2 * step + 1] = 2 * np.vdot(nxt, new).real - mu[1]
        old, new = new, nxt
    return mu, filtered


def ldos(mu, energy):
    energy = np.atleast_1d(energy)
    n = np.arange(len(mu))
    coef = jackson(len(mu)) * mu * np.where(n == 0, 1, 2)
    cheb = np.cos(np.outer(np.arccos(energy / SCALE), n))
    return cheb @ coef / (np.pi * np.sqrt(SCALE**2 - energy**2))


def fit_apex(mu):
    """Free exponent p, amplitude, apex parameter c, analytic slope."""
    low = 6.5 * np.pi * SCALE / len(mu)
    mag = np.geomspace(low, 2.7 * low, 14)
    en = np.concatenate([mag, -mag])
    data = np.log(ldos(mu, en))

    def residual(par):
        p, amp, c, slope = par
        beta = c * np.sign(en) * abs(en)**p
        norm = 1 + 2 * beta * np.cos(np.pi * (1 - p) / 2) + beta**2
        return amp + p * np.log(abs(en)) + slope * en - np.log(norm) - data
    fits = [least_squares(residual, [0.8, 0.0, c0, 0.0]) for c0 in (-1, 1)]
    best = min(fits, key=lambda r: r.cost)
    return best.x, np.sqrt(np.mean(best.fun**2)), low


def mean_slope(mu, e1, e2):
    r = [np.sqrt(ldos(mu, e)[0] * ldos(mu, -e)[0]) for e in (e1, e2)]
    return np.log(r[1] / r[0]) / np.log(e2 / e1)


# flat hexagon: channels m = 1, 2 carry the known graphene LDOS
mu_flat, _ = apex_moments(cone_sector(6, 1, 300), 300)
e_flat = 0.10
flat_measured = (ldos(mu_flat, e_flat)[0] + ldos(mu_flat, -e_flat)[0]) / 2
flat_expected = 1.5 * e_flat / (np.sqrt(3) * np.pi)

e_prof = 0.06
rings_main = 600
mu_pent, filtered = apex_moments(cone_sector(5, 1, rings_main), rings_main,
                                 (e_prof, -e_prof))
(p_fit, _, c_fit, _), fit_rms, e_low = fit_apex(mu_pent)
raw_slope = mean_slope(mu_pent, e_low, 2 * e_low)
beta_apex = c_fit * e_prof**p_fit

mu_two, _ = apex_moments(cone_sector(5, 2, 450), 450)
slope_two = mean_slope(mu_two, 0.04, 0.08)

shift = 0.15
mu_shift, _ = apex_moments(cone_sector(5, 1, 500, shift), 500)
(p_shift, _, c_shift, _), _, _ = fit_apex(mu_shift)

# ---------- radial profile of the filtered state, groups of three rings ------
first_ring = 5
radii = []
for ring in range(first_ring, PROFILE_RINGS + 1):
    j = np.arange(2 * ring - 1)
    height = np.where(j % 2 == 0, 1.5 * ring - 0.5, 1.5 * ring - 1)
    radii.append(np.hypot((j - ring + 1) * np.sqrt(3) / 2, height))
radii = np.concatenate(radii)
offset = (first_ring - 1)**2
starts = np.array([(ring - 1)**2 - offset
                   for ring in range(first_ring, PROFILE_RINGS, 3)])
trial = np.linspace(-0.95, 0.95, 381)
nodes, node_weights = np.polynomial.hermite.hermgauss(11)
filter_width = np.pi * SCALE / (2 * rings_main - 4)


def profile_models(width):
    """Continuum densities for every trial beta, with the wave averaged over
    a Gaussian energy window; |E|^(4/5) is its weight from the apex source."""
    en = e_prof + np.sqrt(2) * width * nodes
    y = np.outer(en, radii) / 1.5
    jm, jp, gm, gp = jv(-0.2, y), jv(0.2, y), jv(0.8, y), jv(-0.8, y)
    models = []
    for bb in trial:
        local = bb * (en / e_prof)**0.6
        amp = node_weights * en**0.8 / (1 + 2 * local * cos_pi5 + local**2)
        upper = amp @ jm + (amp * local) @ jp
        lower = amp @ gm - (amp * local) @ gp
        models.append(np.add.reduceat(upper**2 + lower**2, starts))
    return np.log(models)


def best_beta(log_density, log_models):
    rms = np.std(log_density - log_models, axis=1)
    return trial[np.argmin(rms)], np.min(rms)


log_dens = [np.log(np.add.reduceat(abs(vec[offset:])**2, starts))
            for vec in filtered]
broad, sharp = profile_models(filter_width), profile_models(0.0)
profile_beta, profile_rms = zip(*[best_beta(d, broad) for d in log_dens])
sharp_beta, sharp_rms = zip(*[best_beta(d, sharp) for d in log_dens])
y_plain = radii * e_prof / 1.5
plain = np.log(np.add.reduceat(jv(0.1, y_plain)**2 + jv(1.1, y_plain)**2,
                               starts))
plain_rms = [np.std(d - plain) for d in log_dens]
beta_odd = (profile_beta[0] - profile_beta[1]) / 2

# ---------- worked example, rough typical graphene parameters ----------
t_eV, a_nm, E_eV, r_nm, patch_nm = 2.7, 0.142, 0.10, 1.0, 1.0
v = 1.5 * t_eV * a_nm
k = E_eV / v
rho_flat = 2 * E_eV / (np.pi * v**2)
beta_ex = c_fit * (E_eV / t_eV)**p_fit
beta_ex_shift = c_shift * (E_eV / t_eV)**p_shift
omega = 5 * np.pi / 3
count_law = (2 * E_eV / v**2 * (k / 2)**(-0.4) / gamma(0.8)**2
             * patch_nm**1.6 / 1.6)
count_full = omega * rho_flat * quad(
    lambda r: r * cone_ratio(k * r), 0, patch_nm)[0]
small = 1e-3
count_small = quad(lambda r: r * cone_ratio(k * r), 0, small)[0]
law_small = quad(lambda r: r * apex_law(k * r), 0, small)[0]
assert abs(count_small / law_small - 1) < 0.01
assert abs(omega * rho_flat * law_small
           / (count_law * (small / patch_nm)**1.6) - 1) < 1e-5
kB = constants.k / constants.e


def thermal_factor(T):
    w = kB * T
    val = quad(lambda z: abs(E_eV + w * z)**0.6 / (4 * np.cosh(z / 2)**2),
               -40, 40, points=[-E_eV / w, 0], limit=200)[0]
    return val / E_eV**0.6


angles = np.linspace(0, 2 * np.pi, 181)
warp = max(abs(abs(hop_sum(K + k * a_nm * np.array([np.cos(u), np.sin(u)])))
               / (1.5 * k * a_nm) - 1) for u in angles)
t2_eV, L_nm = 0.1, 50.0
second = 2.25 * t2_eV * (k * a_nm)**2

print("smallest |nu| from lattice holonomy:", nu_found[:3])
print("holonomy phases / 2pi:", np.round(np.sort(phases) / (2 * np.pi), 4))
print(f"beta exponent from fixed apex ratio: {beta_slope:.4f}")
print(f"cone/flat LDOS ratio at kr = 100: {far_ratio:.4f}")
print(f"flat lattice LDOS / Dirac value at 0.1 t: "
      f"{flat_measured / flat_expected:.4f}")
print(f"rings in main lattice cone: {rings_main}, sites: {5 * rings_main**2}")
print(f"fit window: {e_low:.4f} to {2.7 * e_low:.4f} t")
print(f"apex exponent m=1, fitted: {p_fit:.3f} (theory 0.6)")
print(f"apex exponent m=1, raw geometric mean of +-E: {raw_slope:.3f}")
print(f"rms log misfit of apex fit: {fit_rms:.5f}")
print(f"apex exponent m=2: {slope_two:.3f} (theory 1.8)")
print(f"beta at +0.06 t from apex spectrum: {beta_apex:.3f}")
print(f"energy width of filtered state: {filter_width:.4f} t")
print(f"beta at +0.06 t, -0.06 t from radial profile: "
      f"{profile_beta[0]:.3f}, {profile_beta[1]:.3f}")
print(f"odd part of profile beta: {beta_odd:.3f}")
print(f"same betas if the energy width is ignored: "
      f"{sharp_beta[0]:.3f}, {sharp_beta[1]:.3f}")
print(f"profile rms log misfit, quarter flux (+E, -E): "
      f"{profile_rms[0]:.4f}, {profile_rms[1]:.4f}")
print(f"same misfits if the energy width is ignored: "
      f"{sharp_rms[0]:.4f}, {sharp_rms[1]:.4f}")
print(f"profile rms log misfit, no valley flux (+E, -E): "
      f"{plain_rms[0]:.4f}, {plain_rms[1]:.4f}")
print(f"apex potential {shift:.2f} t: exponent {p_shift:.3f}")
print(f"inputs: t = {t_eV} eV, a = {a_nm} nm, |E| = {E_eV} eV, r = {r_nm} nm")
print(f"full apex angle of cone: {2 * np.degrees(np.arcsin(5 / 6)):.1f} deg")
print(f"v = {v:.4f} eV nm, k = {k:.4f} 1/nm, kr = {k * r_nm:.4f}")
print(f"flat LDOS with spin: {rho_flat:.4f} states/(eV nm^2)")
print(f"ratio to flat, leading apex law: {apex_law(k * r_nm):.4f}")
print(f"ratio to flat, all channels, beta=0: {cone_ratio(k * r_nm):.4f}")
print(f"cone LDOS, beta=0: {rho_flat * cone_ratio(k * r_nm):.4f} "
      "states/(eV nm^2)")
print(f"beta at +0.1 eV: {beta_ex:.3f}; with apex potential: "
      f"{beta_ex_shift:.3f}")
print(f"ratio to flat with lattice beta, +0.1 eV: "
      f"{cone_ratio(k * r_nm, beta_ex):.4f}")
print(f"ratio to flat with lattice beta, -0.1 eV: "
      f"{cone_ratio(k * r_nm, -beta_ex):.4f}")
print(f"ratio with apex potential {shift * t_eV:.3f} eV, +0.1 eV: "
      f"{cone_ratio(k * r_nm, beta_ex_shift):.4f}")
print(f"states in {patch_nm} nm patch, leading law: {count_law:.4f} 1/eV")
print(f"states in {patch_nm} nm patch, all channels, continuum with zero beta: {count_full:.4f} 1/eV")
print(f"kT at 77 K, 300 K: {1e3 * kB * 77:.2f}, {1e3 * kB * 300:.2f} meV")
print(f"thermal factor on E^0.6 at 77 K, 300 K: "
      f"{thermal_factor(77):.4f}, {thermal_factor(300):.4f}")
print(f"largest trigonal warping of energy: {100 * warp:.2f} percent")
print(f"second-neighbour term for t2 = {t2_eV} eV: {1e3 * second:.3f} meV")
print(f"level spacing of one isolated channel, {L_nm:.0f} nm cone: "
      f"{1e3 * np.pi * v / L_nm:.1f} meV")

# Lattice tolerances cover finite energy resolution and O(E/t) corrections.
assert abs(flat_measured / flat_expected - 1) < 0.05
assert abs(p_fit - 0.6) < 0.08
assert abs(slope_two - 1.8) < 0.15
assert abs(p_shift - 0.6) < 0.12
assert max(profile_rms) < 0.03 and min(plain_rms) > 0.12
assert max(profile_rms) < min(sharp_rms)
assert profile_beta[0] * profile_beta[1] < 0
assert abs(profile_beta[0] - beta_apex) < 0.1
assert abs(beta_odd - beta_apex) < 0.04
print("no test failed")
```

Running it gives:

```
smallest |nu| from lattice holonomy: [0.3 0.9 1.5]
holonomy phases / 2pi: [-0.25 -0.25  0.25  0.25]
beta exponent from fixed apex ratio: 0.6000
cone/flat LDOS ratio at kr = 100: 1.0000
flat lattice LDOS / Dirac value at 0.1 t: 1.0023
rings in main lattice cone: 600, sites: 1800000
fit window: 0.0260 to 0.0703 t
apex exponent m=1, fitted: 0.601 (theory 0.6)
apex exponent m=1, raw geometric mean of +-E: 0.604
rms log misfit of apex fit: 0.00025
apex exponent m=2: 1.787 (theory 1.8)
beta at +0.06 t from apex spectrum: 0.097
energy width of filtered state: 0.0080 t
beta at +0.06 t, -0.06 t from radial profile: 0.105, -0.090
odd part of profile beta: 0.097
same betas if the energy width is ignored: -0.005, -0.175
profile rms log misfit, quarter flux (+E, -E): 0.0010, 0.0024
same misfits if the energy width is ignored: 0.0216, 0.0240
profile rms log misfit, no valley flux (+E, -E): 0.2532, 0.3062
apex potential 0.15 t: exponent 0.598
inputs: t = 2.7 eV, a = 0.142 nm, |E| = 0.1 eV, r = 1.0 nm
full apex angle of cone: 112.9 deg
v = 0.5751 eV nm, k = 0.1739 1/nm, kr = 0.1739
flat LDOS with spin: 0.1925 states/(eV nm^2)
ratio to flat, leading apex law: 1.1759
ratio to flat, all channels, beta=0: 1.2795
cone LDOS, beta=0: 0.2463 states/(eV nm^2)
beta at +0.1 eV: 0.072; with apex potential: 0.126
ratio to flat with lattice beta, +0.1 eV: 1.2134
ratio to flat with lattice beta, -0.1 eV: 1.3679
ratio with apex potential 0.405 eV, +0.1 eV: 1.1759
states in 1.0 nm patch, leading law: 0.7407 1/eV
states in 1.0 nm patch, all channels, continuum with zero beta: 0.7783 1/eV
kT at 77 K, 300 K: 6.64, 25.85 meV
thermal factor on E^0.6 at 77 K, 300 K: 0.9982, 0.9788
largest trigonal warping of energy: 0.62 percent
second-neighbour term for t2 = 0.1 eV: 0.137 meV
level spacing of one isolated channel, 50 nm cone: 36.1 meV
no test failed
```
